# Extremal-orbit search on an interpolated band: frequency and mass errors: test program

```python
"""Extremal-orbit search on an interpolated band, and its mesh errors.

Result under test: slicing a k-space supercell normal to the field, tracing
and linking contours and fitting area extrema gives F = A/(2 pi) and
m = (1/2 pi) d|A|/dE (atomic units).  With four-point Lagrange interpolation
on a mesh of spacing h the area error scales as h^4 and the mass error as
h^3.5 for an orbit whose extremal plane is fixed by symmetry, as here.  For a
field along a mesh axis and an extremum off the symmetry planes, the mass
error of a non-separable band can scale as h^3.

Symbols: band E(k) = -2 t (cos kx + cos ky + cos kz), k in units of 1/a,
areas in 1/a^2, energies in eV; N mesh points per axis, h = 2 pi / N;
c = -E/(2t) - cos kz labels a slice normal to z; A' means dA/dE.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import ellipk

PI = np.pi
HOP = 1.0          # t in eV
LATTICE = 3.0      # a in angstrom
FERMI = -1.5       # eV
TESLA = const.hbar / (2 * PI * const.e) * 1e20 / LATTICE**2
MASS = const.hbar**2 / (2 * PI * const.m_e) * 1e20 / LATTICE**2 / const.e


def true_band(k):
    """Energy and gradient of the model band."""
    return -2 * HOP * np.cos(k).sum(axis=1), 2 * HOP * np.sin(k)


def lagrange_band(n_mesh):
    """Periodic tricubic Lagrange interpolant of the band on a mesh."""
    cosine = np.cos(2 * PI * np.arange(n_mesh) / n_mesh)
    mesh = -2 * HOP * (cosine[:, None, None] + cosine[None, :, None]
                       + cosine[None, None, :])

    def field(k):
        scaled = k * n_mesh / (2 * PI)
        cell = np.floor(scaled).astype(int)
        f = scaled - cell
        w = np.stack([-f * (f - 1) * (f - 2) / 6,
                      (f + 1) * (f - 1) * (f - 2) / 2,
                      -(f + 1) * f * (f - 2) / 2,
                      (f + 1) * f * (f - 1) / 6], axis=-1)
        dw = np.stack([-(3 * f**2 - 6 * f + 2) / 6,
                       (3 * f**2 - 4 * f - 1) / 2,
                       -(3 * f**2 - 2 * f - 2) / 2,
                       (3 * f**2 - 1) / 6], axis=-1)
        idx = (cell[:, :, None] + np.arange(-1, 3)) % n_mesh
        block = mesh[idx[:, 0, :, None, None], idx[:, 1, None, :, None],
                     idx[:, 2, None, None, :]]
        val_z = np.einsum('mabc,mc->mab', block, w[:, 2])
        der_z = np.einsum('mabc,mc->mab', block, dw[:, 2])
        val_y = np.einsum('mab,mb->ma', val_z, w[:, 1])
        der_y = np.einsum('mab,mb->ma', val_z, dw[:, 1])
        zy = np.einsum('mab,mb->ma', der_z, w[:, 1])
        grad = np.stack([(val_y * dw[:, 0]).sum(1), (der_y * w[:, 0]).sum(1),
                         (zy * w[:, 0]).sum(1)], axis=1)
        return (val_y * w[:, 0]).sum(1), grad * n_mesh / (2 * PI)
    return field


def make_frame(theta, phi):
    """In-plane axes and normal for a field at polar angles theta, phi."""
    normal = np.array([np.sin(theta) * np.cos(phi),
                       np.sin(theta) * np.sin(phi), np.cos(theta)])
    axes = np.array([[np.cos(theta) * np.cos(phi),
                      np.cos(theta) * np.sin(phi), -np.sin(theta)],
                     [-np.sin(phi), np.cos(phi), 0.0]])
    return axes, normal


CENTRE = np.array([PI, PI, PI])    # centre of the supercell


def cross(a, b):
    return a[:, 0] * b[:, 1] - a[:, 1] * b[:, 0]


def slice_orbits(field, frame, height, middle, half, step):
    """Closed contours E = FERMI in a square window of one slice.

    Low energy lies on the left of each segment, so electron orbits have
    positive and hole orbits negative area."""
    axes, normal = frame

    def to_k(p):
        return CENTRE + height * normal + p @ axes

    ticks = np.arange(-half, half + step / 2, step)
    m = len(ticks)
    gx, gy = np.meshgrid(middle[0] + ticks, middle[1] + ticks, indexing='ij')
    points = np.stack([gx.ravel(), gy.ravel()], axis=1)
    energy = field(to_k(points))[0] - FERMI
    ids = np.arange(m * m).reshape(m, m)
    p00, p10, p11, p01 = (ids[:-1, :-1], ids[1:, :-1], ids[1:, 1:],
                          ids[:-1, 1:])
    tri = np.concatenate([np.stack([p00, p10, p11], -1).reshape(-1, 3),
                          np.stack([p00, p11, p01], -1).reshape(-1, 3)])
    inside = energy[tri] < 0
    count = inside.sum(1)
    mixed = (count == 1) | (count == 2)
    tri, inside, count = tri[mixed], inside[mixed], count[mixed]
    if len(tri) == 0:
        return []
    lone = np.argmax(inside == (count == 1)[:, None], axis=1)
    rows = np.arange(len(tri))
    p, q, r = (tri[rows, (lone + j) % 3] for j in range(3))
    key_a = np.minimum(p, q) * m * m + np.maximum(p, q)
    key_b = np.minimum(p, r) * m * m + np.maximum(p, r)
    first = np.where(count == 1, key_a, key_b)
    last = np.where(count == 1, key_b, key_a)
    keys, inverse = np.unique(np.concatenate([first, last]),
                              return_inverse=True)
    inverse = inverse.ravel()
    start, end = inverse[:len(tri)], inverse[len(tri):]
    # polish each crossing along its grid edge: Newton steps kept inside
    # the sign-changing bracket, bisection whenever a step would leave it
    low, high = keys // (m * m), keys % (m * m)
    base, edge = points[low], points[high] - points[low]
    tau = energy[low] / (energy[low] - energy[high])
    lower, upper = np.zeros(len(keys)), np.ones(len(keys))
    work = np.arange(len(keys))
    for _ in range(60):
        now = tau[work]
        value, grad = field(to_k(base[work] + now[:, None] * edge[work]))
        value = value - FERMI
        same = (value < 0) == (energy[low[work]] < 0)
        lower[work] = np.where(same, now, lower[work])
        upper[work] = np.where(same, upper[work], now)
        slope = ((grad @ axes.T) * edge[work]).sum(1)
        slope = np.where(np.abs(slope) < 1e-12, 1e-12, slope)
        trial = now - value / slope
        valid = (trial > lower[work]) & (trial < upper[work])
        trial = np.where(valid, trial, (lower[work] + upper[work]) / 2)
        pending = np.abs(value) > 1e-12
        tau[work[pending]] = trial[pending]
        work = work[pending]
        if len(work) == 0:
            break
    assert len(work) == 0, "a crossing is not on the contour"
    nodes = base + tau[:, None] * edge

    def flow(pos):
        g = field(to_k(pos))[1] @ axes.T
        return np.stack([-g[:, 1], g[:, 0]], axis=1)

    node_flow = flow(nodes)
    chord = nodes[end] - nodes[start]
    length2 = (chord**2).sum(1)
    good = length2 > 1e-14

    def along(vec):
        return np.where(good, (chord * vec).sum(1), 1.0)

    f0, f1 = node_flow[start], node_flow[end]
    t0 = np.where(good, np.clip(cross(chord, f0) / along(f0), -1, 1), 0)
    t1 = np.where(good, np.clip(cross(chord, f1) / along(f1), -1, 1), 0)
    left = np.stack([-chord[:, 1], chord[:, 0]], axis=1)
    mid = nodes[start] + chord / 2 + left * ((t0 - t1) / 8)[:, None]
    fm = flow(mid)
    polygon = cross(nodes[start] - middle, nodes[end] - middle) / 2
    area = polygon - length2 * (t0 - t1) / 12
    time = np.where(good, length2 / 6 * (1 / along(f0) + 4 / along(fm)
                                         + 1 / along(f1)), 0)
    n_nodes = len(keys)
    graph = coo_matrix((np.ones(len(start)), (start, end)),
                       shape=(n_nodes, n_nodes))
    n_comp, label = connected_components(graph, directed=False)
    degree = (np.bincount(start, minlength=n_nodes)
              + np.bincount(end, minlength=n_nodes))
    loose = np.bincount(label, weights=(degree != 2), minlength=n_comp)
    size = np.bincount(label, minlength=n_comp)
    mean = np.stack([np.bincount(label, weights=nodes[:, j],
                                 minlength=n_comp) / size for j in (0, 1)], 1)
    radius = np.zeros(n_comp)
    np.maximum.at(radius, label, np.linalg.norm(nodes - mean[label], axis=1))
    sums = [np.bincount(label[start], weights=x, minlength=n_comp)
            for x in (area, time, polygon)]
    return [dict(area=sums[0][j], time=sums[1][j], polygon=sums[2][j],
                 middle=mean[j], radius=radius[j], height=height)
            for j in range(n_comp) if loose[j] == 0]


def vertex(values):
    """Vertex of the parabola through three equally spaced values."""
    slope = (values[2] - values[0]) / 2
    bend = values[0] - 2 * values[1] + values[2]
    return -slope / bend, values[1] - slope**2 / (2 * bend), bend


SLICE_GAP, TRACE_STEP = 0.15, 0.21
SUPER_HALF = 3 * PI
HEIGHT_HALF = np.sqrt(3) * PI + SLICE_GAP


def search(field, frame):
    """All distinct extremal closed orbits found in the supercell."""
    axes, normal = frame
    sheets, active = [], []
    for height in np.arange(-HEIGHT_HALF, HEIGHT_HALF + SLICE_GAP, SLICE_GAP):
        following, used = [], set()
        for orbit in slice_orbits(field, frame, height,
                                  np.array([0.0123, 0.0071]),
                                  SUPER_HALF, TRACE_STEP):
            best, best_gap = None, 0.5 * np.sqrt(abs(orbit['area']) / PI)
            for j, sheet in enumerate(active):
                old = sheet[-1]
                sizes = sorted([abs(old['area']), abs(orbit['area'])])
                gap = np.linalg.norm(old['middle'] - orbit['middle'])
                if (j not in used and old['area'] * orbit['area'] > 0
                        and sizes[1] < 1.5 * sizes[0] and gap < best_gap):
                    best, best_gap = j, gap
            if best is None:
                sheet = [orbit]
                sheets.append(sheet)
            else:
                used.add(best)
                sheet = active[best]
                sheet.append(orbit)
            following.append(sheet)
        active = following
    distinct = []
    for sheet in sheets:
        size = [abs(o['area']) for o in sheet]
        for i in range(1, len(sheet) - 1):
            if (size[i] - size[i - 1]) * (size[i + 1] - size[i]) >= 0:
                continue
            shift, top, _ = vertex(size[i - 1:i + 2])
            orbit = sheet[i]
            height = orbit['height'] + shift * SLICE_GAP
            place = CENTRE + height * normal + orbit['middle'] @ axes
            for known in distinct:
                delta = place - known['place']
                delta -= 2 * PI * np.round(delta / (2 * PI))
                if (np.linalg.norm(delta) < 0.3
                        and known['orbit']['area'] * orbit['area'] > 0
                        and abs(top / known['top'] - 1) < 0.03):
                    known['copies'] += 1
                    break
            else:
                distinct.append(dict(place=place, top=top, orbit=orbit,
                                     height=height, copies=1))
    result = []
    for item in distinct:
        orbit, fine_gap, trio = item['orbit'], 0.04, []
        for j in (-1, 0, 1):
            near = slice_orbits(field, frame, item['height'] + j * fine_gap,
                                orbit['middle'], 1.1 * orbit['radius'] + 0.1,
                                orbit['radius'] / 40)
            near = [o for o in near if o['area'] * orbit['area'] > 0
                    and abs(abs(o['area']) / item['top'] - 1) < 0.2]
            if near:
                trio.append(min(near, key=lambda o: np.linalg.norm(
                    o['middle'] - orbit['middle'])))
        if len(trio) < 3:
            continue
        shift, area, bend = vertex([abs(o['area']) for o in trio])
        if abs(shift) > 2:
            continue
        times = [o['time'] for o in trio]
        time = (times[1] + shift * (times[2] - times[0]) / 2
                + shift**2 * (times[0] - 2 * times[1] + times[2]) / 2)
        sign = np.sign(orbit['area'])
        place = (CENTRE + (item['height'] + shift * fine_gap) * normal
                 + trio[1]['middle'] @ axes)
        result.append(dict(area=area, slope=sign * time, sign=sign,
                           place=place, copies=item['copies'],
                           kind='minimum' if bend > 0 else 'maximum'))
    return result


def polar_orbit(field, centre, axes, radius, rays=4000):
    """Area and dA/dE of a star-shaped electron orbit by rays."""
    angle = (np.arange(rays) + 0.3) * 2 * PI / rays
    ray = np.cos(angle)[:, None] * axes[0] + np.sin(angle)[:, None] * axes[1]
    radius = np.zeros(rays) + radius
    for _ in range(4 if field is not true_band else 12):
        value, grad = field(centre + radius[:, None] * ray)
        radial = (grad * ray).sum(1)
        radius = radius - (value - FERMI) / radial
    return (PI * np.mean(radius**2), 2 * PI * np.mean(radius / radial),
            radius)


def exact_area(c):
    """Area of cos x + cos y > c for 0 < c < 2, by quadrature."""
    return 4 * quad(lambda x: np.arccos(np.clip(c - np.cos(x), -1, 1)),
                    0, np.arccos(c - 1), epsabs=1e-11, epsrel=1e-11)[0]


def exact_slope(c):
    return 2 / HOP * ellipk(1 - c**2 / 4)


c_neck = -FERMI / (2 * HOP) + 1      # slice kz = pi
c_hole = -FERMI / (2 * HOP) - 1      # slice kz = 0
print(f"hopping t = {HOP:.2f} eV, a = {LATTICE:.2f} angstrom")
print(f"Fermi energy = {FERMI:.2f} eV")
print(f"slice labels c: neck {c_neck:.2f}, hole {c_hole:.2f}")

# elliptic-integral slope against a difference of quadrature areas
for c in (c_neck, abs(c_hole)):
    dc = 1e-3
    numeric = -(exact_area(c + dc) - exact_area(c - dc)) / (2 * dc) / (2 * HOP)
    assert abs(numeric / exact_slope(c) - 1) < 1e-4

# area quantization against lattice Landau levels (flux 1/q per cell)
q_flux = 60
harper = np.diag(-2 * HOP * np.cos(2 * PI * np.arange(q_flux) / q_flux))
for j in range(q_flux):
    harper[j, (j + 1) % q_flux] -= HOP
    harper[(j + 1) % q_flux, j] -= HOP
levels = np.linalg.eigvalsh(harper)[:4]
quanta = np.array([exact_area(-e / (2 * HOP)) for e in levels])
quanta /= 4 * PI**2 / q_flux
assert np.max(np.abs(quanta - np.arange(4) - 0.5)) < 0.02
print(f"Landau test, flux per cell = 1/{q_flux}")
print("area/(2 pi B), n=0..3:", " ".join(f"{x:.4f}" for x in quanta))

# tracing error against the step, averaged over window offsets
frame_z = make_frame(0.0, 0.0)
trace_error = []
for step in (0.2, 0.1):
    errors = []
    for j in range(12):
        offset = step * np.array([(0.618 * j) % 1, (0.414 * j + 0.2) % 1])
        found = slice_orbits(true_band, frame_z, 0.0,
                             np.array([-PI, -PI]) + offset, 1.3, step)
        assert len(found) == 1
        errors.append([found[0]['polygon'] / exact_area(c_neck) - 1,
                       found[0]['area'] / exact_area(c_neck) - 1])
    trace_error.append(np.mean(np.abs(errors), axis=0))
    print(f"trace step {step:.2f}/a: polygon {trace_error[-1][0]:.2e}, "
          f"corrected {trace_error[-1][1]:.2e} (rel.)")
ratio_poly, ratio_arc = trace_error[0] / trace_error[1]
print(f"error ratio on halving: {ratio_poly:.2f} and {ratio_arc:.2f}")
assert 3 < ratio_poly < 5.3 and 9 < ratio_arc < 28

# error of the three-slice parabola against the slice spacing
fit_error = []
for gap in (0.2, 0.1):
    heights = 0.3 * gap + gap * np.array([-1, 0, 1])
    areas = [exact_area(c_neck - 1 + np.cos(x)) for x in heights]
    fit_error.append(abs(vertex(areas)[1] / exact_area(c_neck) - 1))
    print(f"slice gap {gap:.2f}/a: fit error {fit_error[-1]:.2e} (rel.)")
assert 12 < fit_error[0] / fit_error[1] < 20
print(f"fit error ratio on halving: {fit_error[0] / fit_error[1]:.2f}")

# full search, field along z
N_SEARCH = 32
band = lagrange_band(N_SEARCH)
print(f"search mesh N = {N_SEARCH}, "
      f"spacing {2 * PI / N_SEARCH / LATTICE:.4f} 1/angstrom")
orbits = sorted(search(band, frame_z), key=lambda o: o['area'])
assert len(orbits) == 2
assert orbits[0]['sign'] > 0 and orbits[1]['sign'] < 0
print(f"distinct extremal orbits, field along z: {len(orbits)}")
targets = [np.array([0, 0, PI]), np.array([PI, PI, 0])]
for name, orbit, c, target in zip(("neck", "hole"), orbits,
                                  (c_neck, abs(c_hole)), targets):
    delta = orbit['place'] - target
    delta -= 2 * PI * np.round(delta / (2 * PI))
    assert np.linalg.norm(delta) < 0.1
    area, slope = exact_area(c), orbit['sign'] * exact_slope(c)
    assert abs(orbit['area'] / area - 1) < 1e-3
    assert abs(orbit['slope'] / slope - 1) < 5e-3
    assert orbit['kind'] == 'minimum'
    print(f"{name}: {orbit['kind']}, copies merged {orbit['copies']}")
    print(f"  area {orbit['area'] / LATTICE**2:.6f}, reference "
          f"{area / LATTICE**2:.6f} 1/angstrom^2")
    print(f"  F {orbit['area'] * TESLA:.2f}, reference "
          f"{area * TESLA:.2f} T")
    print(f"  m {orbit['slope'] * MASS:.5f}, reference "
          f"{slope * MASS:.5f} m_e")

# tilted field: inversion symmetry fixes the extremal plane of the neck
tilt, azimuth = 20.0, 15.0
frame_t = make_frame(np.radians(tilt), np.radians(azimuth))
ref_area, ref_slope, _ = polar_orbit(true_band, targets[0], frame_t[0], 0.7)
matches = []
for orbit in search(band, frame_t):
    delta = orbit['place'] - targets[0]
    delta -= 2 * PI * np.round(delta / (2 * PI))
    if orbit['sign'] > 0 and np.linalg.norm(delta) < 0.15:
        matches.append(orbit)
assert matches
tilted = min(matches, key=lambda o: o['area'])
assert abs(tilted['area'] / ref_area - 1) < 1e-3
assert abs(tilted['slope'] / ref_slope - 1) < 5e-3
print(f"field tilted by {tilt:.0f} deg, azimuth {azimuth:.0f} deg, neck:")
print(f"  F {tilted['area'] * TESLA:.2f}, reference "
      f"{ref_area * TESLA:.2f} T")
print(f"  m {tilted['slope'] * MASS:.5f}, reference "
      f"{ref_slope * MASS:.5f} m_e")

# mesh errors of the neck orbit in the plane kz = pi
area0, slope0 = exact_area(c_neck), exact_slope(c_neck)
polar0 = polar_orbit(true_band, targets[0], frame_z[0], 0.7)
assert abs(polar0[0] / area0 - 1) < 1e-8
assert abs(polar0[1] / slope0 - 1) < 1e-8
sizes = np.arange(24, 97, 2)
spacing = 2 * PI / sizes
measured = np.array([polar_orbit(lagrange_band(n), targets[0], frame_z[0],
                                 polar0[2])[:2] for n in sizes])
area_err, slope_err = measured[:, 0] - area0, measured[:, 1] - slope0
edge_x = np.arccos(c_neck - 1)
order = np.arange(1, 20001)
weight = 2 / (PI * order)**2 + 3 / (PI * order)**4
phase = 2 * PI * order * edge_x / spacing[:, None] - PI / 4
area_ripple = (spacing**4.5 * np.cos(edge_x) / (6 * np.sqrt(np.sin(edge_x)))
               * (np.cos(phase) @ (weight / np.sqrt(order))))
slope_ripple = (-PI * spacing**3.5 * np.cos(edge_x)
                / (6 * HOP * np.sin(edge_x)**1.5)
                * (np.sin(phase) @ (weight * np.sqrt(order))))
de = 1e-4
second = (exact_slope(c_neck - de / (2 * HOP))
          - exact_slope(c_neck + de / (2 * HOP))) / (2 * de)
plane_energy = -2 * HOP * c_neck
area_mean = 11 / 720 * spacing**4 * plane_energy * slope0
slope_mean = 11 / 720 * spacing**4 * (slope0 + plane_energy * second)


def rms(x):
    return np.sqrt(np.mean(x**2))


def exponent(error, guess):
    """Power of h from scaled rms errors in two windows of N."""
    scaled = error / spacing**guess
    coarse, fine = sizes <= 40, sizes >= 72
    lever = np.mean(np.log(spacing[coarse])) - np.mean(np.log(spacing[fine]))
    return guess + np.log(rms(scaled[coarse]) / rms(scaled[fine])) / lever


print("neck errors in ppm: F found/predicted, m found/predicted")
for n in (24, 32, 48, 64, 96):
    j = int(np.where(sizes == n)[0][0])
    f_pair = np.array([area_err[j], area_mean[j] + area_ripple[j]]) / area0
    m_pair = np.array([slope_err[j], slope_mean[j] + slope_ripple[j]]) / slope0
    print(f"N={n}: F {1e6 * f_pair[0]:.2f}/{1e6 * f_pair[1]:.2f}, "
          f"m {1e6 * m_pair[0]:.2f}/{1e6 * m_pair[1]:.2f}")
power_f, power_m = exponent(area_err, 4.0), exponent(slope_err, 3.5)
print(f"fitted power of h: F {power_f:.3f}, m {power_m:.3f}")
use = sizes >= 48
miss_f = (rms(((area_err - area_mean - area_ripple) / spacing**4)[use])
          / rms((area_err / spacing**4)[use]))
miss_m = (rms(((slope_err - slope_mean - slope_ripple) / spacing**3.5)[use])
          / rms((slope_err / spacing**3.5)[use]))
print(f"rms misfit of prediction, N>=48: F {miss_f:.4f}, m {miss_m:.4f}")
share = rms((slope_mean / spacing**3.5)[use]) / rms(
    (slope_ripple / spacing**3.5)[use])
print(f"mean part / ripple in mass error, N>=48: {share:.4f}")
assert abs(power_f - 4) < 0.2 and abs(power_m - 3.5) < 0.3
assert miss_f < 0.1 and miss_m < 0.2
print("success")
```

Printed output:

```
hopping t = 1.00 eV, a = 3.00 angstrom
Fermi energy = -1.50 eV
slice labels c: neck 1.75, hole -0.25
Landau test, flux per cell = 1/60
area/(2 pi B), n=0..3: 0.4967 1.4967 2.4966 3.4965
trace step 0.20/a: polygon 6.31e-03, corrected 2.10e-05 (rel.)
trace step 0.10/a: polygon 1.52e-03, corrected 1.19e-06 (rel.)
error ratio on halving: 4.15 and 17.58
slice gap 0.20/a: fit error 1.17e-05 (rel.)
slice gap 0.10/a: fit error 7.26e-07 (rel.)
fit error ratio on halving: 16.04
search mesh N = 32, spacing 0.0654 1/angstrom
distinct extremal orbits, field along z: 2
neck: minimum, copies merged 4
  area 0.180259, reference 0.180291 1/angstrom^2
  F 1888.36, reference 1888.69 T
  m 0.45207, reference 0.45206 m_e
hole: minimum, copies merged 18
  area 1.696637, reference 1.696646 1/angstrom^2
  F 17773.57, reference 17773.67 T
  m -0.93671, reference -0.93664 m_e
field tilted by 20 deg, azimuth 15 deg, neck:
  F 2169.04, reference 2169.19 T
  m 0.52219, reference 0.52208 m_e
neck errors in ppm: F found/predicted, m found/predicted
N=24: F -559.23/-558.73, m 251.91/270.53
N=32: F -177.07/-177.37, m 26.59/32.77
N=48: F -33.95/-34.08, m -18.85/-18.01
N=64: F -10.24/-10.27, m -11.59/-11.61
N=96: F -1.91/-1.91, m 1.39/1.32
fitted power of h: F 4.001, m 3.631
rms misfit of prediction, N>=48: F 0.0020, m 0.0202
mean part / ripple in mass error, N>=48: 0.0611
success
```
